## A crystal with one projector per cell

Hartree atomic units are used throughout. In the ultrasoft scheme a smooth pseudo-orbital need not carry the same charge near the nucleus as the true orbital. The overlap operator \(S\) corrects the difference: \(\langle\phi|S|\phi\rangle\) is the norm of the pseudo-orbital plus an augmentation charge, which may have either sign.

Take first one atom per cell, at the lattice points \(\mathbf R\), with one projector function \(\beta(\mathbf r)\) and one real coefficient \(q\):

\[
S=1+q\sum_{\mathbf R}|\beta^{\mathbf R}\rangle\langle\beta^{\mathbf R}|,\qquad \beta^{\mathbf R}(\mathbf r)=\beta(\mathbf r-\mathbf R).
\]

Let the crystal have \(N\) cells of volume \(\Omega\), and let \(|\mathbf K\rangle=(N\Omega)^{-1/2}e^{i\mathbf K\cdot\mathbf r}\) with \(\mathbf K=\mathbf k+\mathbf G\), where \(\mathbf G\) is a reciprocal-lattice vector. Moving a projector by \(\mathbf R\) multiplies its projection by a phase:

\[
\langle\mathbf K|\beta^{\mathbf R}\rangle=N^{-1/2}e^{-i\mathbf k\cdot\mathbf R}\,b(\mathbf K),\qquad
b(\mathbf K)=\Omega^{-1/2}\!\int e^{-i\mathbf K\cdot\mathbf r}\beta(\mathbf r)\,d\mathbf r .
\]

Between two plane waves of the same \(\mathbf k\) the phases cancel. The \(N\) equal terms, each with a factor \(1/N\), give

\[
S_{\mathbf k}(\mathbf G,\mathbf G')=\delta_{\mathbf G\mathbf G'}+q\,b(\mathbf k+\mathbf G)\,b^*(\mathbf k+\mathbf G').
\]

The correction has rank one. Acting on the vector with components \(b(\mathbf k+\mathbf G)\), the matrix returns that vector times \(1+qB\), where

\[
B(\mathbf k,E)=\sum_{|\mathbf k+\mathbf G|^2/2\le E}|b(\mathbf k+\mathbf G)|^2 .
\]

If the cutoff \(E\) keeps the single plane wave \(\mathbf G=0\), then \(B=|b(\mathbf k)|^2\), which varies with \(\mathbf k\) unless \(|b|\) is constant there. A larger cutoff adds terms. Two objects must therefore be kept apart: an entry of \(S_{\mathbf k}\), which depends on \(\mathbf k\) but not on the cutoff, and the sum \(B\), which in general depends on both.

## The Bloch form

**Assumptions.** The crystal is periodic over \(N=N_1N_2N_3\) cells. Atom \(a\) sits at \(\boldsymbol\tau_a\) in each cell and carries projectors \(\beta_i^a\) of compact support, square integrable, the same in every cell. The matrix \(q^a_{ij}\) is Hermitian and the same in every cell. Then

\[
S=1+\sum_{\mathbf R,a}\sum_{ij}q^a_{ij}|\beta_i^{a\mathbf R}\rangle\langle\beta_j^{a\mathbf R}|,\qquad
\beta_i^{a\mathbf R}(\mathbf r)=\beta_i^a(\mathbf r-\boldsymbol\tau_a-\mathbf R).
\]

**Lemma 1 (translation).** Define

\[
\beta_i^a(\mathbf K)=\Omega^{-1/2}e^{-i\mathbf K\cdot\boldsymbol\tau_a}\int e^{-i\mathbf K\cdot\mathbf x}\beta_i^a(\mathbf x)\,d\mathbf x .
\]

Then \(\langle\mathbf K|\beta_i^{a\mathbf R}\rangle=N^{-1/2}e^{-i\mathbf k\cdot\mathbf R}\beta_i^a(\mathbf K)\).

*Proof.* Substitute \(\mathbf r=\mathbf x+\boldsymbol\tau_a+\mathbf R\) in the projection integral. The exponential splits into \(e^{-i\mathbf K\cdot\mathbf R}e^{-i\mathbf K\cdot\boldsymbol\tau_a}e^{-i\mathbf K\cdot\mathbf x}\), and the prefactor is \((N\Omega)^{-1/2}\). Since \(e^{-i\mathbf G\cdot\mathbf R}=1\), the first phase is \(e^{-i\mathbf k\cdot\mathbf R}\). A projector that crosses the crystal boundary is continued periodically, so the integral may run over all space. ∎

**Theorem 1.** For \(\mathbf k,\mathbf k'\) in one primitive reciprocal cell, \(\langle\mathbf k+\mathbf G|S|\mathbf k'+\mathbf G'\rangle=\delta_{\mathbf k\mathbf k'}S_{\mathbf k}(\mathbf G,\mathbf G')\), with

\[
S_{\mathbf k}(\mathbf G,\mathbf G')=\delta_{\mathbf G\mathbf G'}+\sum_a\sum_{ij}q^a_{ij}\,\beta_i^a(\mathbf k+\mathbf G)\,[\beta_j^a(\mathbf k'+\mathbf G')]^*_{\mathbf k'=\mathbf k}.
\]

*Proof.* The unit operator gives \(\delta_{\mathbf k\mathbf k'}\delta_{\mathbf G\mathbf G'}\). By Lemma 1 the rest is

\[
\sum_a\sum_{ij}q^a_{ij}\beta_i^a(\mathbf k+\mathbf G)[\beta_j^a(\mathbf k'+\mathbf G')]^*\;\frac1N\sum_{\mathbf R}e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R}.
\]

Periodicity allows \(\mathbf k-\mathbf k'=\sum_j(m_j/N_j)\mathbf b_j\) with integers \(m_j\), and \(\mathbf R=\sum_jn_j\mathbf a_j\) with \(0\le n_j<N_j\). The lattice sum is a product of geometric sums \(\sum_{n_j}e^{-2\pi im_jn_j/N_j}\). Each equals \(N_j\) if \(m_j\) is a multiple of \(N_j\). Otherwise it is \((1-e^{-2\pi im_j})/(1-e^{-2\pi im_j/N_j})=0\). All three are nonzero only if \(\mathbf k-\mathbf k'\) is a reciprocal-lattice vector, which within one primitive cell means \(\mathbf k=\mathbf k'\). The sum is then \(N\) and cancels \(1/N\). ∎

The result relies on equal cells. If \(q\) or the projectors vary from cell to cell, the phases are weighted unequally and different \(\mathbf k\) may mix.

**Corollary (structure factor).** If all atoms carry the same \(q\) and the same projectors in the same orientation, write \(\beta_i^a(\mathbf K)=e^{-i\mathbf K\cdot\boldsymbol\tau_a}\tilde\beta_i(\mathbf K)\). With \(\mathbf K'=\mathbf k+\mathbf G'\), \(\mathbf K-\mathbf K'=\mathbf G-\mathbf G'\), so

\[
S_{\mathbf k}(\mathbf G,\mathbf G')=\delta_{\mathbf G\mathbf G'}+F(\mathbf G-\mathbf G')\sum_{ij}q_{ij}\tilde\beta_i(\mathbf K)\tilde\beta_j^*(\mathbf K'),\quad
F(\mathbf g)=\sum_ae^{-i\mathbf g\cdot\boldsymbol\tau_a}.
\]

The structure factor does not contain \(\mathbf k\); the \(\mathbf k\) dependence of an entry sits in the projectors. With several species, each has its own \(F\) and its own sum.

## Atomic projectors

Let \(\beta_{nlm}(\mathbf r)=R_{nl}(r)Y_{lm}(\hat{\mathbf r})\), with real orthonormal harmonics and real \(R_{nl}\).

**Lemma 2.** With \(f_{nl}(K)=\int_0^\infty r^2j_l(Kr)R_{nl}(r)\,dr\),

\[
\tilde\beta_{nlm}(\mathbf K)=\frac{4\pi}{\sqrt\Omega}(-i)^lY_{lm}(\hat{\mathbf K})f_{nl}(K).
\]

*Proof.* Define \(j_l(z)=\tfrac12 i^l\int_{-1}^1e^{-izx}P_l(x)\,dx\), an integral form of the spherical Bessel function. Because \(\int_{-1}^1P_l^2dx=2/(2l+1)\), the Legendre series of the exponential is

\[
e^{-izx}=\sum_l(2l+1)(-i)^lj_l(z)P_l(x).
\]

Next consider \(\sum_mY_{lm}(\hat{\mathbf K})Y_{lm}(\hat{\mathbf r})\). A rotation mixes the \(Y_{lm}\) of one \(l\) by an orthogonal matrix, so the sum depends on the angle between the directions alone. As a function of \(\hat{\mathbf r}\) it is a harmonic of degree \(l\) symmetric about \(\hat{\mathbf K}\), hence a multiple \(cP_l\). Setting \(\hat{\mathbf r}=\hat{\mathbf K}\) and integrating over the sphere gives \(2l+1=4\pi c\). Thus

\[
P_l(\hat{\mathbf K}\cdot\hat{\mathbf r})=\frac{4\pi}{2l+1}\sum_mY_{lm}(\hat{\mathbf K})Y_{lm}(\hat{\mathbf r}).
\]

Insert this with \(z=Kr\), multiply by \(R_{nl}Y_{lm}\) and integrate. Orthonormality selects one term. ∎

If \(q\) is rotationally invariant, it couples equal \(l,m\) with coefficients \(q^l_{nn'}\). In the product of two projections the prefactors give \((4\pi)^2/\Omega\), the phases give \((-i)^l\,i^l=1\), and the sum over \(m\) gives \((2l+1)P_l/4\pi\). For identical atoms, therefore,

\[
S_{\mathbf k}(\mathbf G,\mathbf G')=\delta_{\mathbf G\mathbf G'}+\frac{4\pi}{\Omega}F(\mathbf G-\mathbf G')\sum_l(2l+1)P_l(\hat{\mathbf K}\cdot\hat{\mathbf K}')\sum_{nn'}q^l_{nn'}f_{nl}(K)f_{n'l}(K').
\]

**Example: one entry.** The model is a cubic cell of edge 8 bohr, \(\Omega=512\) bohr³, with two identical atoms at fractional positions \((0,0,0)\) and \((0.5,0.5,0.4)\). The radial functions are proportional to \(r^p(1-r^2/r_c^2)^3\) inside \(r_c=2\) bohr and vanish outside, with \(\int r^2R^2dr=1\). Two s projectors have \(p=0\) and \(2\); one p triplet has \(p=1\). The dimensionless coefficients are

\[
q^s=\begin{pmatrix}-0.6&0.1\\0.1&0.3\end{pmatrix},\qquad q^p=0.4 .
\]

Take \(\mathbf k=(1/4,1/3,1/2)\) in units of \(2\pi/(8\ \text{bohr})\), \(\mathbf G=0\) and \(\mathbf G'=(0,0,-1)\). Then \(\mathbf K\) and \(\mathbf K'\) differ in the sign of their third component. Both have length 0.51118 bohr⁻¹, and the cosine of their angle is \(-0.180328\). The form factors, in bohr\(^{3/2}\), are \(f_{s1}=0.908486\), \(f_{s2}=1.127050\), \(f_p=0.202487\). The s part of the double sum is

\[
-0.6(0.908486)^2+2(0.1)(0.908486)(1.127050)+0.3(1.127050)^2=0.090646,
\]

and the p part is \(3(0.4)(0.202487)^2(-0.180328)=-0.008872\). Their sum is 0.081774. The structure factor is \(F=1+e^{-2\pi i(0.4)}=0.19098-0.58779i\). Multiplication by \(4\pi/512=0.024544\) and by \(F\) gives

\[
S_{\mathbf k}(\mathbf G,\mathbf G')=(3.83-11.80\,i)\times10^{-4}.
\]

The entry with \(\mathbf G=\mathbf G'=0\) is 1.00686 at this \(\mathbf k\) and 1.00595 at \(\Gamma\). Entries at fixed labels thus depend on \(\mathbf k\).

## What the cutoff changes

When \(S\) is positive definite, \(S_{\mathbf k}\) is the Gram matrix of the plane waves in the inner product \(\langle\phi|S|\psi\rangle\). The cutoff selects its rows and columns and leaves the retained entries unchanged. Its spectrum and inverse do change, through a smaller Gram matrix.

Let \(i\) now number all \(n\) projectors in the cell. Put \(P_{\mathbf Gi}=\beta_i(\mathbf k+\mathbf G)\) for the \(N_G\) vectors with \(|\mathbf k+\mathbf G|^2/2\le E\), and let \(Q\) be the block-diagonal matrix of all \(q^a\). Then

\[
S_{\mathbf k}=1+PQP^\dagger,\qquad B(\mathbf k,E)=P^\dagger P,\qquad
B_{ij}=\sum_{\mathbf G}\beta_i^*(\mathbf k+\mathbf G)\beta_j(\mathbf k+\mathbf G).
\]

\(B\) is the overlap matrix of the Bloch sums of the projectors at \(\mathbf k\), after truncation to the retained plane waves.

**Theorem 2.** (a) The eigenvalues of \(S_{\mathbf k}\) different from 1 are those of \(1+QB\) different from 1, with equal multiplicity. (b) If \(S_{\mathbf k}\) is invertible,

\[
S_{\mathbf k}^{-1}=1-PQ(1+BQ)^{-1}P^\dagger .
\]

*Proof.* (a) Let \(PQP^\dagger v=\mu v\) with \(\mu\ne0\), \(v\neq0\), and set \(u=QP^\dagger v\). Then \(Pu=\mu v\ne0\), so \(u\ne0\), and \(QBu=QP^\dagger(Pu)=\mu QP^\dagger v=\mu u\). Conversely, if \(QBu=\mu u\) with \(u\neq0\), set \(v=Pu\). Then \(QP^\dagger v=\mu u\ne0\), so \(v\ne0\), and \(PQP^\dagger v=PQBu=\mu v\). The two maps undo one another up to the factor \(\mu\), so the eigenspaces have equal dimension.

(b) Suppose \((1+BQ)w=0\) with \(w\ne0\). The vector \(v=PQw\) is nonzero because \(P^\dagger v=BQw=-w\), yet \(S_{\mathbf k}v=PQw+PQ(BQw)=0\). This contradicts invertibility, so \(1+BQ\) has an inverse. Write \(X=(1+BQ)^{-1}\). Then

\[
(1+PQP^\dagger)(1-PQXP^\dagger)=1+PQP^\dagger-PQ(1+BQ)XP^\dagger=1 .
\]

A right inverse of a square matrix is its inverse. ∎

In the example \(S_{\mathbf k}(0,0)=1.00686\) at every cutoff that retains \(\mathbf G=0\), but the same entry of \(S_{\mathbf k}^{-1}\) is 0.99349 at 2 hartree and 0.99708 at 8 hartree. An inverse computed in one basis cannot in general be cut down to serve as the inverse in a smaller one.

**Theorem 3 (growing cutoff).** At fixed \(\mathbf k\) and \(E_2>E_1\), \(B(\mathbf k,E_2)-B(\mathbf k,E_1)\) is positive semidefinite. The lowest eigenvalue of \(S_{\mathbf k}\) cannot rise with \(E\), and the highest cannot fall.

*Proof.* For any vector \(x\),

\[
x^\dagger[B(\mathbf k,E_2)-B(\mathbf k,E_1)]x=\sum_{E_1<|\mathbf k+\mathbf G|^2/2\le E_2}\Big|\sum_i\beta_i(\mathbf k+\mathbf G)x_i\Big|^2\ge0 .
\]

The extreme eigenvalues of \(S_{\mathbf k}\) are the minimum and maximum of \(c^\dagger S_{\mathbf k}c/c^\dagger c\). A larger cutoff extends the set of trial vectors and leaves the quotient of the old ones unchanged. ∎

Diagonal elements of \(B\) therefore cannot decrease. Off-diagonal elements may: at \(\Gamma\), \(B_{s1,s2}\) on one atom goes from 0.852 at 4 hartree to 0.812 at 8 hartree.

## The complete basis

**Theorem 4.** Let \(\chi_i(\mathbf r)\) be projector \(i\) at its position in the home cell. Then

\[
B_{ij}(\mathbf k,\infty)=\sum_{\mathbf T}e^{i\mathbf k\cdot\mathbf T}\int\chi_i^*(\mathbf r)\chi_j(\mathbf r-\mathbf T)\,d\mathbf r ,
\]

where \(\mathbf T\) runs over the lattice vectors. This matrix is independent of \(\mathbf k\) if and only if all integrals with \(\mathbf T\ne0\) vanish.

*Proof.* The function \(u_i(\mathbf r)=\sum_{\mathbf R}e^{-i\mathbf k\cdot(\mathbf r+\mathbf R)}\chi_i(\mathbf r+\mathbf R)\) has the period of the lattice. Its coefficient on the orthonormal function \(\Omega^{-1/2}e^{i\mathbf G\cdot\mathbf r}\) is

\[
\Omega^{-1/2}\!\int_{\rm cell}\!e^{-i\mathbf G\cdot\mathbf r}u_i\,d\mathbf r
=\Omega^{-1/2}\!\int_{\rm all}\!e^{-i(\mathbf k+\mathbf G)\cdot\mathbf r}\chi_i\,d\mathbf r=\beta_i(\mathbf k+\mathbf G),
\]

since \(e^{-i\mathbf G\cdot\mathbf r}=e^{-i\mathbf G\cdot(\mathbf r+\mathbf R)}\) and the shifted cells fill space. Parseval's identity turns the sum over \(\mathbf G\) into \(\int_{\rm cell}u_i^*u_j\,d\mathbf r\). In this double lattice sum let the first shift be \(\mathbf R\) and the second \(\mathbf R-\mathbf T\), and put \(\mathbf y=\mathbf r+\mathbf R\), which covers all space. The phases combine to \(e^{i\mathbf k\cdot\mathbf y}e^{-i\mathbf k\cdot(\mathbf y-\mathbf T)}=e^{i\mathbf k\cdot\mathbf T}\), which gives the stated formula. Compact support makes the sum over \(\mathbf T\) finite. The exponentials \(e^{i\mathbf k\cdot\mathbf T}\) are linearly independent functions of \(\mathbf k\), so the sum is constant exactly when every coefficient with \(\mathbf T\ne0\) vanishes. ∎

If projectors on different sites, periodic images included, have disjoint supports, \(B(\mathbf k,\infty)\) is the block-diagonal matrix of one-atom overlaps. At finite \(E\) it equals this constant matrix minus the sum over the discarded plane waves. All its \(\mathbf k\) dependence then comes from truncation.

**Example: convergence.** The nearest sites of the two-atom model are 6.50 bohr apart, more than \(2r_c=4\) bohr. In the table \(\mathbf k\) is the point used above, \(S_{\min}\) is the lowest eigenvalue of \(S_{\mathbf k}\), and the last column is the largest \(|B_{ij}(\Gamma)-B_{ij}(\mathbf k)|\).

| \(E\) (hartree) | \(B_{s1,s1}\), \(\Gamma\) | \(B_{s1,s1}\), \(\mathbf k\) | \(S_{\min}\), \(\Gamma\) | \(S_{\min}\), \(\mathbf k\) | difference |
|---|---|---|---|---|---|
| 1 | 0.388 | 0.349 | 0.9931 | 0.9941 | 0.048 |
| 2 | 0.734 | 0.669 | 0.9212 | 0.9430 | 0.077 |
| 4 | 0.931 | 0.943 | 0.8032 | 0.7899 | 0.040 |
| 8 | 0.998 | 0.998 | 0.6839 | 0.6806 | 0.014 |
| 16 | 1.000 | 1.000 | 0.6731 | 0.6731 | 7.4×10⁻⁵ |
| 100 | 1.000 | 1.000 | 0.6726 | 0.6726 | 3.0×10⁻⁸ |

The difference first grows and then disappears. At 2 hartree and this \(\mathbf k\), \(B\) also has elements between the two atoms as large as 0.026, although the untruncated projectors do not overlap: a finite set of plane waves cannot reproduce their sharp supports.

The limit of \(S_{\min}\) follows by hand. On one atom the two normalized s projectors have overlap \(s=0.818895\). The \(2\times2\) matrix \(q^sB\) has trace \(-0.6+0.3+2(0.1)s=-0.13622\) and determinant \((-0.19)(1-s^2)=-0.06259\). Its eigenvalues are

\[
\mu=-0.06811\pm\sqrt{0.06811^2+0.06259}=0.1912,\ -0.3274 .
\]

Hence \(S_{\min}=0.6726\). The p triplet gives the highest eigenvalue, \(1+0.4=1.4\).

**Remark (false positivity).** By Theorem 3, a positive matrix at low cutoff does not prove that \(S\) is positive. Multiply all \(q\) by 3.3599, so that \(\mu=-0.3274\) becomes \(-1.1\). At 1 hartree and the same \(\mathbf k\) the lowest eigenvalue is still 0.980; at 100 hartree it is \(-0.100\). Some functions then have negative generalized norm, and \(S\) no longer defines an inner product. For disjoint supports the one-atom matrix \(1+QB\) decides the matter before any crystal calculation.

**Example: overlapping projectors.** Put one atom in the same cubic cell, with the first s projector widened to \(r_c=7\) bohr. Its overlaps with the 6 nearest and 12 second-nearest images are 0.033990 and 0.000147; that with the 8 third-nearest is negligible. At \(\Gamma\) all phases are 1. At the zone corner \((1/2,1/2,1/2)\) the phase is \(-1\) for the nearest images and \(+1\) for the second-nearest. Theorem 4 gives

\[
B(\Gamma)=1+6(0.033990)+12(0.000147)=1.2057,
\]
\[
B(\text{corner})=1-6(0.033990)+12(0.000147)=0.7978 .
\]

This \(\mathbf k\) dependence belongs to the operator and no increase of the cutoff removes it.

## Periodicity and jumps in \(\mathbf k\)

**Proposition.** For a reciprocal-lattice vector \(\mathbf G_0\), \(B(\mathbf k+\mathbf G_0,E)=B(\mathbf k,E)\), and

\[
S_{\mathbf k+\mathbf G_0}(\mathbf G,\mathbf G')=S_{\mathbf k}(\mathbf G+\mathbf G_0,\mathbf G'+\mathbf G_0).
\]

*Proof.* \(\beta_i\) depends on \(\mathbf k\) and \(\mathbf G\) through their sum, which proves the second relation. The set of all \(\mathbf k+\mathbf G_0+\mathbf G\) is the set of all \(\mathbf k+\mathbf G\), and the cutoff acts on the length of these sums. The same terms therefore enter \(B\). ∎

If the cutoff acted on \(|\mathbf G|\) instead, the retained set would move with \(\mathbf k\) and this argument would fail. With the cutoff on \(|\mathbf k+\mathbf G|\), a plane wave \(\mathbf K\) can enter or leave the basis as \(\mathbf k\) varies. \(B_{ij}\) then jumps by \(\pm\beta_i^*(\mathbf K)\beta_j(\mathbf K)\), a step that becomes small once the form factors are small at the cutoff.

The numerical check compares Theorem 1 with direct three-dimensional integration in an explicit 24-cell crystal, and Theorems 2 and 4 with dense linear algebra and real-space overlaps.

## Computed values

The program is published apart. Its output:

```
cell edge 8.0 bohr, volume 512.0 bohr^3
projector radius 2.0 bohr, nearest sites 6.4992 bohr
fractional atom positions [[0.0, 0.0, 0.0], [0.5, 0.5, 0.4]]
q_s (dimensionless) [[-0.6, 0.1], [0.1, 0.3]]  q_p 0.4
k in units 2pi/a: [0.25, 0.333333, 0.5]
Worked element: G=(0,0,0), G'=(0,0,-1)
|K|, |K'| = 0.511180, 0.511180 bohr^-1
f_s1(K), f_s1(K') = 0.908486, 0.908486 bohr^(3/2)
f_s2(K), f_s2(K') = 1.127050, 1.127050 bohr^(3/2)
f_p(K), f_p(K') = 0.202487, 0.202487 bohr^(3/2)
cos(angle) = -0.180328
structure factor = 0.190983 -0.587785 i
S_k(G,G') = 0.00038331 -0.00117970 i
S_k(0,0) = 1.00686471
S_Gamma(0,0) = 1.00595470
inverse S_k(0,0), cutoff 2 hartree = 0.99349259
inverse S_k(0,0), cutoff 8 hartree = 0.99707731
24-cell test: Bloch error 5.1e-15, k-mixing 5.1e-19
spectrum error 4.9e-15, inverse error 5.6e-16
B entries on atom 1; cross = largest |B| between the two atoms
point E/hartree N_G B_s1s1 B_s2s2 B_s1s2 B_pzpz cross Smin Smax
Gamma     1     27 0.387570 0.514273 0.445945 0.089411 0.004666 0.993138 1.037462
Gamma     2     81 0.733936 0.797426 0.758496 0.346760 0.015189 0.921222 1.143014
Gamma     4    179 0.931443 0.845022 0.851594 0.680355 0.006438 0.803217 1.273939
Gamma     8    515 0.998309 0.919516 0.812482 0.982463 0.002788 0.683925 1.394102
Gamma    16   1551 0.999848 0.995416 0.818281 0.998630 0.000059 0.673082 1.399472
Gamma   100  24405 1.000000 0.999992 0.818893 0.999998 0.000000 0.672608 1.399999
k         1     24 0.349103 0.466737 0.403156 0.087334 0.023373 0.994130 1.044592
k         2     68 0.669453 0.756565 0.706826 0.269722 0.025657 0.943039 1.128589
k         4    194 0.942861 0.845413 0.851452 0.708099 0.015054 0.789853 1.299811
k         8    560 0.998320 0.933310 0.811619 0.988378 0.000925 0.680617 1.395842
k        16   1556 0.999850 0.995383 0.818271 0.998704 0.000056 0.673077 1.399504
k       100  24484 1.000000 0.999992 0.818893 0.999998 0.000000 0.672608 1.399999
complete basis: B_s1s2 0.818895, Smin 0.672607, Smax 1.400000
max |B_Gamma-B_k| at 1 hartree = 4.75e-02
max |B_Gamma-B_k| at 2 hartree = 7.70e-02
max |B_Gamma-B_k| at 4 hartree = 3.95e-02
max |B_Gamma-B_k| at 8 hartree = 1.38e-02
max |B_Gamma-B_k| at 16 hartree = 7.43e-05
max |B_Gamma-B_k| at 100 hartree = 3.01e-08
q scaled by 3.359878: Smin at k, 1 hartree = 0.980278
same q: Smin at k, 100 hartree = -0.099998
Overlapping case: one atom, projector radius 7.0 bohr
overlap at 8.0000 bohr = 0.03399021
overlap at 11.3137 bohr = 0.00014706
overlap at 13.8564 bohr = 0.00000000
B at Gamma: G sum 1.20570603, R sum 1.20570605
B at corner: G sum 0.79782349, R sum 0.79782350
finished without a failed check
```
